# Choosing Adaptive Gaussian Widths for Three-Phonon Scattering Rates: verification in Python

```python
# RESULT UNDER TEST: the Gaussian width of a three-phonon energy delta is
#   sigma = sqrt(sum_mu ((v'-v'').Delta_mu)^2 / 12),
# the standard deviation of the linearized energy mismatch W over a grid cell.
# v', v'': energy gradients dE/dq, that is hbar times the group velocities;
# Delta_mu: steps of an N x N x N wavevector grid.
# A floor Emax/N^2 covers vanishing velocity difference. Rates from these
# widths are compared with fixed widths and with a tetrahedron reference.
# Model: diamond lattice, central springs with cubic terms. Lattice constant and
# mass are those of silicon, but transverse sound along a cube axis is too slow:
# 3.9 km/s, against about 5.8 km/s measured in silicon.
# Energies hbar*omega in eV, lengths in angstrom; x = fractional wavevector.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

LATTICE, MASS, TEMP = 5.43, 28.1, 300.0
SPRING = (10.0, 0.6)          # eV/A^2, first and second neighbours
CUBIC = (-30.0, -1.0)         # eV/A^3
HM = sc.hbar**2 / (MASS * sc.atomic_mass) / sc.e / 1e-20   # hbar^2/M, eV A^2
KB = sc.k / sc.e
HBAR = sc.hbar / sc.e
A_CELL = LATTICE / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
Q = np.array([2, 1, 0]) / 8
ROOT12 = np.sqrt(12)

# Bonds join atom 'tail' in cell 0 to atom 'head' in cell n.
bonds = [(0, 1, n, 0) for n in
         [(0, 0, 0), (-1, 0, 0), (0, -1, 0), (0, 0, -1)]]
for atom in (0, 1):
    bonds += [(atom, atom, n, 1) for n in
              [(1, 0, 0), (0, 1, 0), (0, 0, 1),
               (1, -1, 0), (1, 0, -1), (0, 1, -1)]]
tail = np.array([b[0] for b in bonds])
head = np.array([b[1] for b in bonds])
cell = np.array([b[2] for b in bonds])
kind = np.array([b[3] for b in bonds])
NB = len(bonds)
BI = np.arange(NB)
vec = cell @ A_CELL + (head - tail)[:, None] * LATTICE / 4
length = np.linalg.norm(vec, axis=1)
unit = vec / length[:, None]
kk = np.array(SPRING)[kind]
gg = np.array(CUBIC)[kind]
stiff = kk[:, None, None] * unit[:, :, None] * unit[:, None, :]
eye = np.eye(3)
nnn = np.einsum('bi,bj,bk->bijk', unit, unit, unit)
mixed = (np.einsum('bi,jk->bijk', unit, eye)
         + np.einsum('bj,ik->bijk', unit, eye)
         + np.einsum('bk,ij->bijk', unit, eye))
third = (gg[:, None, None, None] * nnn
         + (kk / length)[:, None, None, None] * (mixed - 3 * nnn))


def incidence(x):
    """Coefficients giving the relative displacement of each bond."""
    phase = np.exp(2j * np.pi * (x @ cell.T))
    c = np.zeros((len(x), NB, 2), complex)
    c[:, BI, head] += phase
    c[:, BI, tail] -= 1
    return c, phase


def assemble(left, right, tensor):
    """Sum over bonds of left x right x (3x3 tensor): a 6x6 matrix per x."""
    p = len(left)
    prod = (left[:, :, :, None] * right[:, :, None, :]).reshape(p, NB, 4)
    prod = np.ascontiguousarray(prod.transpose(0, 2, 1)).reshape(-1, NB)
    m = prod @ tensor.reshape(NB, 9).astype(complex)
    m = m.reshape(p, 2, 2, 3, 3).transpose(0, 1, 3, 2, 4)
    return m.reshape(p, 6, 6)


def modes(x):
    """Bond coefficients, energies, polarizations, dE/dx."""
    c, phase = incidence(x)
    val, pol = np.linalg.eigh(assemble(c.conj(), c, stiff))
    energy = np.sqrt(HM * np.abs(val))
    grad = np.empty((len(x), 6, 3))
    for mu in range(3):
        dc = np.zeros_like(c)
        dc[:, BI, head] = 2j * np.pi * cell[:, mu] * phase
        dm = assemble(dc.conj(), c, stiff)
        grad[:, :, mu] = HM / energy * np.sum(pol.conj() * (dm @ pol), 1).real
    return c, energy, pol, grad


def bose(energy, temp):
    return 1 / np.expm1(energy / (KB * temp))


def strength(e1, e2, e3, process, temp):
    """Golden-rule factor; process +1 absorption, -1 emission."""
    n2, n3 = bose(e2, temp), bose(e3, temp)
    occupation = n2 - n3 if process > 0 else 1 + n2 + n3
    return np.pi / 4 * HM**3 / (e1 * e2 * e3) * occupation


def contracted(c, pol):
    """Cubic bond tensors contracted with one phonon."""
    s = np.einsum('bk,ki->bi', c, pol.reshape(2, 3))
    return np.einsum('bijk,bi->bjk', third, s)


def cell_step(slope, n):
    return np.sqrt(np.sum(slope**2, -1)) / n


def gauss(w, s):
    return np.exp(-0.5 * (w / s)**2) / (np.sqrt(2 * np.pi) * s)


def grid_modes(n, k):
    shift = (0.5 + k * np.array([0.8192, 0.6710, 0.5497])) % 1
    idx = np.indices((n, n, n)).reshape(3, -1).T
    return modes((idx + shift) / n)


ext_c, ext_e, ext_pol, ext_grad = [a[0] for a in modes(Q[None])]


def channels(grid, n, branch, temp):
    """Mismatch W, weight and cell step for all triplets of one phonon."""
    c, energy, pol, grad = grid
    index = np.arange(n**3).reshape(n, n, n)
    m = np.rint(Q * n).astype(int)
    tensor = contracted(ext_c, ext_pol[:, branch])
    out = []
    for process in (1, -1):
        j = np.roll(index, tuple(-process * m), axis=(0, 1, 2)).ravel()
        if process > 0:
            c1, p1, c2, p2 = c, pol, c[j].conj(), pol[j].conj()
        else:
            # phonon at q-x is the complex conjugate of that at x-q
            c1, p1, c2, p2 = c.conj(), pol.conj(), c[j], pol[j]
        v = p1.transpose(0, 2, 1) @ assemble(c1, c2, tensor) @ p2
        e1, e2 = energy[:, :, None], energy[j][:, None, :]
        w = ext_e[branch] + process * e1 - e2
        f = strength(ext_e[branch], e1, e2, process, temp) * np.abs(v)**2
        f *= (1.0 if process > 0 else 0.5) / n**3
        slope = grad[:, :, None, :] - process * grad[j][:, None, :, :]
        out.append((w, f, cell_step(slope, n)))
    return out


def tetrahedron(w, f, n):
    """Linear-tetrahedron delta sum: uses no width and no velocity."""
    w, f = w.reshape(n, n, n, -1), f.reshape(n, n, n, -1)
    total = 0.0
    for perm in itertools.permutations(range(3)):
        corner, ws, fs = np.zeros(3, int), [w], f.copy()
        for axis in perm:
            corner[axis] += 1
            ws.append(np.roll(w, tuple(-corner), axis=(0, 1, 2)))
            fs += np.roll(f, tuple(-corner), axis=(0, 1, 2))
        ws = np.stack(ws)
        cross = (ws.min(0) < 0) & (ws.max(0) > 0)
        a, b, c, d = np.sort(ws[:, cross], axis=0)
        with np.errstate(all='ignore'):
            low = 3 * a**2 / ((b - a) * (c - a) * (d - a))
            high = 3 * d**2 / ((d - a) * (d - b) * (d - c))
            mid = 3 / ((c - a) * (d - a)) * (
                b - a - 2 * b
                - (c - a + d - b) * b**2 / ((c - b) * (d - b)))
        density = np.where(b > 0, low, np.where(c <= 0, high, mid))
        total += np.sum(fs[cross] / 4 * density) / 6
    return total


# --- Width formula against quadrature of the true mismatch in a small cell
node, wt = np.polynomial.legendre.leggauss(4)
fine = 400
x0 = np.array([0.31, 0.12, 0.47])
offs = np.array(list(itertools.product(node / 2, repeat=3))) / fine
w3 = np.array([np.prod(t) for t in itertools.product(wt / 2, repeat=3)])
width_error = 0.0
for process in (1, -1):
    e1 = modes(x0 + offs)[1]
    e2 = modes(Q + process * (x0 + offs))[1]
    mis = process * e1[:, :, None] - e2[:, None, :]
    mean = np.einsum('p,pij->ij', w3, mis)
    true = np.sqrt(np.einsum('p,pij->ij', w3, (mis - mean)**2))
    g1 = modes(x0[None])[3][0]
    g2 = modes((x0 + process * Q)[None])[3][0]
    rule = cell_step(g1[:, None] - process * g2[None], fine) / ROOT12
    width_error = max(width_error, np.abs(true - rule).max() / true.max())
assert width_error < 0.01

# --- Variance of x^2 on a unit interval, used for the curvature floor
var_x2 = quad(lambda t: (t*t - 1/12)**2, -0.5, 0.5)[0]
assert abs(var_x2 * 180 - 1) < 1e-8

# --- Cubic coupling against finite differences of a supercell energy
rng = np.random.default_rng(4)
size = 5
qs = np.array([[1, 0, 2], [1, 1, 0], [2, 1, 2]]) / size
pols = rng.normal(size=(3, 6)) + 1j * rng.normal(size=(3, 6))
sites = np.indices((size,) * 3).transpose(1, 2, 3, 0)
patterns = [np.real(np.exp(2j * np.pi * (sites @ q))[..., None] * e)
            .reshape(size, size, size, 2, 3) for q, e in zip(qs, pols)]


def supercell_energy(u):
    total = 0.0
    for b in range(NB):
        moved = np.roll(u, tuple(-cell[b]), axis=(0, 1, 2))
        rel = moved[..., head[b], :] - u[..., tail[b], :]
        d = np.linalg.norm(vec[b] + rel, axis=-1) - length[b]
        total += np.sum(kk[b] * d**2 / 2 + gg[b] * d**3 / 6)
    return total / size**3


amp = 0.003
numeric = sum(np.prod(s) * supercell_energy(
    amp * sum(a * p for a, p in zip(s, patterns)))
    for s in itertools.product((1, -1), repeat=3)) / (8 * amp**3)
cq = incidence(qs)[0]
mat = assemble(cq[1:2], cq[2:3].conj(), contracted(cq[0], pols[0]))[0]
phi = pols[1] @ mat @ pols[2].conj()
coupling_error = abs(numeric - phi.real / 4) / abs(phi)
assert coupling_error < 2e-3

# --- Golden-rule factor against explicit oscillator matrices
def oscillator(energy):
    low = np.diag(np.sqrt(np.arange(1, 400)), 1)
    x2 = (np.sqrt(HM / (2 * energy)) * (low + low.T))**2
    p = np.exp(-energy * np.arange(400) / (KB * TEMP))
    p /= p.sum()
    return x2, np.sum(p[:-1] * np.diag(x2, -1)), np.sum(p[1:] * np.diag(x2, 1))


ea, eb, ec = 0.03, 0.02, 0.05
x2, _, _ = oscillator(ea)
_, up_b, down_b = oscillator(eb)
_, up_c, down_c = oscillator(ec)
for process in (1, -1):
    fwd, back = (down_b, up_b) if process > 0 else (up_b, down_b)
    net = [2 * np.pi * (x2[n - 1, n] * fwd * up_c
                        - x2[n + 1, n] * back * down_c) for n in (3, 4)]
    assert np.isclose(net[1] - net[0],
                      strength(ea, eb, ec, process, TEMP), rtol=1e-6)

# --- Sampling ripple on planes: direct three-dimensional sums
span = 24
ijk = np.indices((span,) * 3).reshape(3, -1).T
ripples = []
for m in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    norm2 = np.dot(m, m)
    for a in (0.15, 1 / ROOT12):
        for pos in (0.2, 0.0):
            d = (ijk @ np.array(m) - pos + span / 2) % span - span / 2
            direct = np.mean(span * gauss(d, a * np.sqrt(norm2)))
            law = 1 + 2 * sum(np.exp(-2 * np.pi**2 * a*a * norm2 * p*p)
                              * np.cos(2 * np.pi * p * pos)
                              for p in range(1, 9))
            assert abs(direct - law) < 1e-6
    ripples.append(direct - 1)

# --- Smoothing bias and curved-surface ripple on the sphere r = 1
h = 0.1
def sphere(width):
    return quad(lambda r: 4 * np.pi * r*r * gauss(r*r - 1, width(r)),
                0.2, 2.5, points=[1.0], limit=300)[0] / (2 * np.pi) - 1


bias_adapt = sphere(lambda r: 2 * r * h / ROOT12)
bias_fixed = sphere(lambda r: 0.1)
assert abs(bias_adapt / (h*h / 8) - 1) < 0.02
assert abs(bias_fixed / (-0.1**2 / 8) - 1) < 0.1
hs = 1 / 8.25
pts = np.indices((29,) * 3).reshape(3, -1) - 14
r = hs * np.sqrt(np.sum(pts**2, 0))
r = r[r > 0]
sphere_error = hs**3 * np.sum(gauss(r*r - 1, 2*r*hs/ROOT12)) / (2*np.pi) - 1
sphere_law = hs**2 / 8
for m in itertools.product(range(-3, 4), repeat=3):
    mm = np.sqrt(np.dot(m, m))
    if mm > 0:
        arg = 2 * np.pi * mm / hs
        sphere_law += np.exp(-np.pi**2 * mm**2 / 6) * np.sin(arg) / arg
assert abs(sphere_error - sphere_law) < 0.003

# --- Phonon rates: adaptive and fixed widths on shifted grids
grid8 = grid_modes(8, 1)
emax = grid8[1].max()
branches = {'low': 0, 'high': 2}
schemes = [('adaptive x1', 1.0, None), ('adaptive x2', 2.0, None),
           ('fixed 0.0001 eV', None, 1e-4), ('fixed 0.001 eV', None, 1e-3),
           ('fixed 0.005 eV', None, 5e-3)]


def adaptive_width(step, n, scale=1.0):
    return np.sqrt((scale * step)**2 / 12 + (emax / n**2)**2)


def rate(chans, n, scale, fixed):
    return sum(np.sum(f * gauss(w, fixed if fixed is not None
                                else adaptive_width(s, n, scale)))
               for w, f, s in chans)


results, mean_width, tetra = {}, {}, {}
for n, count in ((8, 4), (16, 4), (24, 2)):
    for k in range(1, count + 1):
        grid = grid_modes(n, k)
        if n == 16 and k == 1:
            grid16 = grid
        for name, branch in branches.items():
            ch = channels(grid, n, branch, TEMP)
            for label, scale, fixed in schemes:
                results.setdefault((name, label, n), []).append(
                    rate(ch, n, scale, fixed))
            if k == 1:
                top = sum(np.sum(f * gauss(w, adaptive_width(s, n))
                                 * adaptive_width(s, n)) for w, f, s in ch)
                mean_width[name, n] = top / rate(ch, n, 1.0, None)
            if n == 24 and k == 1:
                tetra[name, n] = sum(tetrahedron(w, f, n) for w, f, _ in ch)
grid = grid_modes(32, 1)
for name, branch in branches.items():
    tetra[name, 32] = sum(tetrahedron(w, f, 32) for w, f, _ in
                          channels(grid, 32, branch, TEMP))
del grid

error = {8: 0.0, 24: 0.0}
for name in branches:
    ref = tetra[name, 32]
    assert abs(tetra[name, 24] / ref - 1) < 0.05
    for n in error:
        error[n] += abs(np.mean(results[name, 'adaptive x1', n]) / ref - 1)
    assert abs(np.mean(results[name, 'adaptive x1', 24]) / ref - 1) < 0.15
    assert (np.std(results[name, 'fixed 0.0001 eV', 8])
            > np.std(results[name, 'adaptive x1', 8]))
    wide = [np.mean(results[name, 'fixed 0.005 eV', n]) for n in (16, 24)]
    assert abs(wide[1] / wide[0] - 1) < 0.03
assert error[24] < error[8]

# --- Sizes of neglected effects
c16, e16, p16, g16 = grid16
share = np.array([0.922, 0.047, 0.031])
iso_mass = np.array([28.0, 29.0, 30.0])
avg = share @ iso_mass
variance = share @ (1 - iso_mass / avg)**2
stretch = np.einsum('pk,pkij,i->pj', c16[:, 0],
                    p16.reshape(-1, 2, 3, 6), unit[0])
stretch_rms = np.sqrt(np.mean(np.sum(
    HM / (2 * e16) * (1 + 2 * bose(e16, TEMP)) * np.abs(stretch)**2, 1)))
anharm = abs(CUBIC[0]) * stretch_rms / SPRING[0]
film = 1000.0

print(f"lattice constant {LATTICE} A, mass {MASS} u, T {TEMP:.0f} K")
print(f"springs {SPRING[0]}, {SPRING[1]} eV/A^2")
print(f"cubic constants {CUBIC[0]}, {CUBIC[1]} eV/A^3")
print("fractional q:", Q)
print(f"highest phonon energy on 8-grid {emax:.4f} eV")
zone = modes(np.array([[0.0, 0.5, 0.5]]))[1][0, 0]
print(f"transverse zone-edge (X) energy {zone:.4f} eV")
print(f"width rule, max error / max width {width_error:.1e}")
print(f"cubic coupling relative error {coupling_error:.1e}")
print("plane ripple for 100,110,111:", " ".join(f"{v:.4f}" for v in ripples))
print(f"sphere bias: adaptive h=0.1 {bias_adapt:.6f}")
print(f"sphere bias: fixed width 0.1 {bias_fixed:.6f}")
print(f"sphere grid step {hs:.4f}: error {sphere_error:.4f}, "
      f"law {sphere_law:.4f}")
print("Rates below are hbar/tau; ratios are to tetrahedron N=32")
for name, branch in branches.items():
    ref = tetra[name, 32]
    slope = np.linalg.norm(ext_grad[branch] @ A_CELL) / (2 * np.pi)
    print(f"{name} acoustic phonon energy {ext_e[branch]:.5f} eV")
    print(f"  tetrahedron N=24 {tetra[name, 24]:.4e}, N=32 {ref:.4e} eV")
    print(f"  1/tau {ref / HBAR * 1e-12:.4f} 1/ps, "
          f"mean free path {slope / ref / 10:.1f} nm")
    print("  mean adaptive width N=8,16,24:",
          " ".join(f"{mean_width[name, n]:.5f}" for n in (8, 16, 24)), "eV")
    print("  ratio +- scatter over shifts, N=8 | 16 | 24")
    for label, _, _ in schemes:
        vals = [np.array(results[name, label, n]) / ref for n in (8, 16, 24)]
        print(f"  {label}: " + " | ".join(
            f"{v.mean():.3f}+-{v.std(ddof=1):.3f}" for v in vals))
    hot = rate(channels(grid16, 16, branch, 400.0), 16, 1.0, None)
    cool = results[name, 'adaptive x1', 16][0]
    overlap = np.sum(np.abs(np.einsum(
        'ki,pkij->pkj', ext_pol[:, branch].reshape(2, 3).conj(),
        p16.reshape(-1, 2, 3, 6)))**2, 1)
    iso = np.pi / 2 * variance * ext_e[branch]**2 * np.mean(np.sum(
        overlap * gauss(ext_e[branch] - e16,
                        adaptive_width(cell_step(g16, 16), 16)), 1))
    print(f"  rate ratio 400 K / 300 K {hot / cool:.3f}")
    print(f"  isotope hbar/tau {iso:.2e} eV, ratio {iso / ref:.3f}")
    print(f"  100 nm film hbar*v/L {slope / film:.2e} eV, "
          f"ratio {slope / film / ref:.3f}")
    print(f"  linewidth / mean width at N=24 {ref / mean_width[name, 24]:.4f}")
print(f"isotope mass variance {variance:.2e} (rough abundances)")
print(f"rms bond stretch {stretch_rms:.4f} A")
print(f"bond anharmonicity {anharm:.3f}, squared {anharm**2:.4f}")
print("checks complete")
```

It prints:

```
lattice constant 5.43 A, mass 28.1 u, T 300 K
springs 10.0, 0.6 eV/A^2
cubic constants -30.0, -1.0 eV/A^3
fractional q: [0.25  0.125 0.   ]
highest phonon energy on 8-grid 0.0671 eV
transverse zone-edge (X) energy 0.0189 eV
width rule, max error / max width 5.7e-05
cubic coupling relative error 1.1e-05
plane ripple for 100,110,111: 0.3888 0.0745 0.0144
sphere bias: adaptive h=0.1 0.001249
sphere bias: fixed width 0.1 -0.001262
sphere grid step 0.1212: error 0.0202, law 0.0195
Rates below are hbar/tau; ratios are to tetrahedron N=32
low acoustic phonon energy 0.01074 eV
  tetrahedron N=24 1.5963e-05, N=32 1.6026e-05 eV
  1/tau 0.0243 1/ps, mean free path 121.0 nm
  mean adaptive width N=8,16,24: 0.00231 0.00107 0.00070 eV
  ratio +- scatter over shifts, N=8 | 16 | 24
  adaptive x1: 1.075+-0.018 | 1.021+-0.012 | 1.014+-0.008
  adaptive x2: 1.160+-0.018 | 1.055+-0.006 | 1.030+-0.005
  fixed 0.0001 eV: 0.950+-0.102 | 1.000+-0.130 | 0.953+-0.001
  fixed 0.001 eV: 1.042+-0.063 | 1.031+-0.008 | 1.034+-0.005
  fixed 0.005 eV: 1.172+-0.015 | 1.174+-0.003 | 1.175+-0.001
  rate ratio 400 K / 300 K 1.445
  isotope hbar/tau 3.72e-07 eV, ratio 0.023
  100 nm film hbar*v/L 1.94e-05 eV, ratio 1.210
  linewidth / mean width at N=24 0.0230
high acoustic phonon energy 0.02604 eV
  tetrahedron N=24 1.3626e-04, N=32 1.3661e-04 eV
  1/tau 0.2076 1/ps, mean free path 34.6 nm
  mean adaptive width N=8,16,24: 0.00226 0.00105 0.00069 eV
  ratio +- scatter over shifts, N=8 | 16 | 24
  adaptive x1: 1.058+-0.011 | 1.012+-0.004 | 1.004+-0.005
  adaptive x2: 1.094+-0.006 | 1.030+-0.001 | 1.013+-0.000
  fixed 0.0001 eV: 0.910+-0.252 | 1.040+-0.024 | 0.960+-0.020
  fixed 0.001 eV: 1.017+-0.048 | 1.042+-0.001 | 1.040+-0.001
  fixed 0.005 eV: 1.180+-0.002 | 1.181+-0.000 | 1.181+-0.000
  rate ratio 400 K / 300 K 1.342
  isotope hbar/tau 3.54e-07 eV, ratio 0.003
  100 nm film hbar*v/L 4.73e-05 eV, ratio 0.346
  linewidth / mean width at N=24 0.1971
isotope mass variance 2.01e-04 (rough abundances)
rms bond stretch 0.0554 A
bond anharmonicity 0.166, squared 0.0276
checks complete
```
